# Space-charge-limited photocurrent of a film photodiode with one slow carrier

## Model, signs and the result

I treat a model undoped semiconductor film of thickness $L$ between two planar contacts, used as a photodiode under reverse bias. Light creates electron–hole pairs at a uniform rate $G$ per volume and time. The contacts are blocking: neither contact injects carriers into the film. Holes are the slow carrier, with mobility $\mu$, and electrons are so fast that I set their space charge to zero wherever a field acts. If electrons were the slow carrier, the same argument would hold with the signs of charge and field exchanged.

The symbol $q$ is the positive elementary charge, $\varepsilon$ is the absolute permittivity, and $J$ is the magnitude of the photocurrent density. $V$ is the electrostatic potential difference across the film. All quantities depend on one coordinate, the state is steady, and carriers move by drift.

I divide the film into two zones.

- **The active layer**, of thickness $L_1$, lies against the contact that collects holes. It carries the whole voltage $V$.
- **The dead zone** fills the remaining thickness $L-L_1$. Its field is set to zero, and no hole leaves it for the active layer.

The coordinate $x$ starts at the inner edge of the active layer and ends at the hole collector, $x=L_1$. The field $E$ points towards the collector, so holes move towards larger $x$ and electrons towards smaller $x$.

A sheet of trapped, immobile holes may sit at $x=0$. Its charge per area is $\sigma=\varepsilon E_0$, where $E_0$ is the field just inside the active layer. The sheet lets the field step from zero to $E_0$.

A free hole lives for a fixed time $\tau$ after its birth unless the collector takes it first. I define $L_1$ by the hole with the longest way to go: a hole born at $x=0$ reaches the collector exactly at age $\tau$. Every other hole born in the active layer has a shorter way through the same field, and so it arrives too.

All the holes born in the active layer are therefore collected. The blocking contact at $x=L_1$ supplies no electrons, so the current there is hole current alone:

$$J=qGL_1 .$$

What remains is to find $L_1$ from $V$. I shall use the rate $k$ and the pure number $\theta$,

$$k=\sqrt{\frac{\mu qG}{\varepsilon}},\qquad \theta=k\tau .$$

The result to be derived is

$$L_1^2=\frac{2\mu V}{k\,B(\theta)},\qquad B(\theta)=\coth\theta+\frac{\theta}{\sinh^2\theta}, \qquad L_1\le L .$$

It has two limits. For $\theta\to0$ the lifetime sets the current,

$$J_\tau=qG\sqrt{\mu\tau V},$$

and for $\theta\to\infty$ the space charge of the slow carrier sets it,

$$J_{\rm sc}=q\left(\frac{4\varepsilon\mu}{q}\right)^{1/4}G^{3/4}V^{1/2}.$$

Both are square-root laws in the voltage. They end when $L_1=J/(qG)$ reaches the film thickness $L$.

## First derivation: the stationary field in space

Here I stand still and ask what field and what hole density belong to each position.

**Continuity.** No hole enters at $x=0$ and none is lost in the active layer. In the steady state the hole current density $J_h$ obeys

$$\frac{dJ_h}{dx}=qG,\qquad J_h(0)=0,\qquad\text{so}\qquad J_h(x)=qGx .$$

The electron current density vanishes at the collector and makes up the rest of the constant total, $J_e(x)=qG(L_1-x)$.

**Drift and Gauss's law.** With hole density $p$,

$$J_h=q\mu pE,\qquad \varepsilon\frac{dE}{dx}=qp .$$

I eliminate $p$:

$$\varepsilon\mu E\frac{dE}{dx}=qGx .$$

The left side is $\tfrac12\varepsilon\mu\,d(E^2)/dx$. Integration from the inner edge gives

$$E^2=E_0^2+\frac{qG}{\varepsilon\mu}x^2=E_0^2+\frac{k^2}{\mu^2}x^2 .$$

**The lifetime condition.** A hole at $x$ moves at the speed $\mu E(x)$. The time from the inner edge to the collector must equal $\tau$:

$$\tau=\int_0^{L_1}\frac{dx}{\mu E}=\int_0^{L_1}\frac{dx}{\sqrt{\mu^2E_0^2+k^2x^2}}=\frac1k\,\operatorname{arsinh}\frac{kL_1}{\mu E_0}.$$

This fixes the unknown edge field:

$$E_0=\frac{kL_1}{\mu\sinh\theta}.$$

**The voltage condition.** I put $a=\mu E_0/k=L_1/\sinh\theta$, so that $E=(k/\mu)\sqrt{a^2+x^2}$. Then

$$V=\frac{k}{\mu}\int_0^{L_1}\sqrt{a^2+x^2}\,dx=\frac{k}{2\mu}\left[L_1\sqrt{a^2+L_1^2}+a^2\operatorname{arsinh}\frac{L_1}{a}\right].$$

Since $\sqrt{1+1/\sinh^2\theta}=\coth\theta$ for positive $\theta$, the first term in the bracket is $L_1^2\coth\theta$. The second is $L_1^2\theta/\sinh^2\theta$. Hence

$$V=\frac{kL_1^2}{2\mu}\left[\coth\theta+\frac{\theta}{\sinh^2\theta}\right],$$

which is the stated relation between $V$ and $L_1$.

**Short lifetime.** For small $\theta$ the two terms of $B$ add up to

$$B(\theta)=\frac2\theta+c\,\theta^3+\dots$$

with $c$ = 0.0444. The terms linear in $\theta$ cancel. The leading term gives $L_1^2=\mu V\theta/k=\mu\tau V$ and thus $J_\tau$. The next one gives the first correction, $J=J_\tau(1-c\,\theta^4/4+\dots)$.

In this limit the field is uniform. The formula for $E$ yields $E(L_1)/E_0=\cosh\theta$, which tends to 1. The layer then satisfies $L_1=\mu\tau V/L_1$: its thickness is one drift length of the slow carrier in the field $V/L_1$.

**Long lifetime.** For large $\theta$,

$$B(\theta)=1+(4\theta+2)e^{-2\theta}+\dots$$

The limit is $L_1^2=2\mu V/k$. I insert $k$ and square once more:

$$L_1^4=\frac{4\varepsilon\mu V^2}{qG}.$$

Multiplication of $L_1$ by $qG$ gives $J_{\rm sc}$. The edge field tends to zero, the field becomes $E=kx/\mu$, and the hole density is the same at every position in the layer:

$$p=\sqrt{\frac{\varepsilon G}{q\mu}} .$$

The field at the collector is then twice the mean field $V/L_1$.

## Second derivation: one marked hole in time

Now I travel with a single hole. I need neither a density nor a field profile, and I start again from the model.

**What pushes the hole.** I mark a hole born at $x=0$ at time $t=0$. Let $Q(t)$ be the charge per area that lies behind it, the trapped sheet included. The dead zone has no field, so Gauss's law gives the field on the marked hole as $Q/\varepsilon$. Its speed is

$$\frac{dx}{dt}=\frac{\mu Q}{\varepsilon}.$$

**How the charge behind it grows.** Speed in the steady state depends on position alone, so no hole overtakes another. No hole comes in from the dead zone, and none behind the marked hole is lost before the marked hole arrives, because all of them are younger than it is. The charge behind the marked hole therefore grows by the births behind it:

$$\frac{dQ}{dt}=qGx .$$

The electrons of these pairs add nothing to $Q$, since their space charge is zero in the model.

**The motion.** Differentiating the second relation and inserting the first gives

$$\frac{d^2Q}{dt^2}=\frac{\mu qG}{\varepsilon}Q=k^2Q .$$

At the start $Q=\sigma$, and $dQ/dt=0$ because $x=0$. The solution is

$$Q=\sigma\cosh kt,\qquad x=\frac{\mu\sigma}{\varepsilon k}\sinh kt .$$

The marked hole drives itself forward, so to speak, on the charge born in its wake: the farther it has gone, the faster that charge grows.

**Arrival.** At $t=\tau$ the hole is at the collector, so

$$L_1=\frac{\mu\sigma}{\varepsilon k}\sinh\theta .$$

**The voltage as work.** The field does the work $qV$ on the hole during its trip. Per unit charge this is the time integral of field times speed:

$$V=\int_0^\tau\frac{Q}{\varepsilon}\frac{dx}{dt}\,dt=\frac{\mu\sigma^2}{\varepsilon^2}\int_0^\tau\cosh^2(kt)\,dt=\frac{\mu\sigma^2}{2\varepsilon^2k}\left(\theta+\sinh\theta\cosh\theta\right).$$

**Elimination of the sheet.** I divide by $L_1^2$:

$$\frac{V}{L_1^2}=\frac{k}{2\mu}\,\frac{\theta+\sinh\theta\cosh\theta}{\sinh^2\theta}=\frac{k}{2\mu}B(\theta).$$

This is the first result again, reached without a spatial integral.

**The lifetime limit, seen in time.** If $\theta\to0$, the charge behind the hole stays at $\sigma$ throughout the trip. The speed is constant, and the trip time is $L_1$ divided by $\mu V/L_1$. Setting $L_1^2/(\mu V)=\tau$ returns $J_\tau=qG\sqrt{\mu\tau V}$.

**The space-charge limit, seen in time.** At fixed $V$ the work formula gives

$$\sigma^2=\frac{2\varepsilon^2kV}{\mu(\theta+\sinh\theta\cosh\theta)},$$

which tends to zero for $\theta\to\infty$. The sheet disappears and the holes born in the layer supply all of the charge. Since $(\theta+\sinh\theta\cosh\theta)/\sinh^2\theta$ tends to 1, $L_1^2=2\mu V/k$ and $J_{\rm sc}$ follows.

**A bound that comes with this route.** The layer thickness is the time integral of $\mu E$ along the trip, and the voltage is the time integral of $\mu E^2$. The Cauchy–Schwarz inequality then gives

$$L_1^2=\left(\int_0^\tau\mu E\,dt\right)^2\le\mu\tau\int_0^\tau\mu E^2\,dt=\mu\tau V .$$

So $J\le J_\tau$. Since $\coth\theta>1$, also $B>1$ and $J<J_{\rm sc}$. The current of the model lies below both limiting laws at every finite lifetime.

## Consequences

### Where the two laws cross

Equating $\mu\tau V$ with $2\mu V/k$ gives $\theta=2$, or in terms of the generation rate

$$G_\times=\frac{4\varepsilon}{q\mu\tau^2}.$$

The voltage drops out. Below $G_\times$ the lifetime law is the lower one and $J$ tends to a linear dependence on $G$. Above it the space-charge law is the lower one and the exponent tends to 3/4. At the crossing the model current is $B(2)^{-1/2}$ = 0.917 times the common value of the two laws.

### Where the square-root law ends

I set $L_1=L$ in the general relation:

$$V_{\rm sat}=\frac{kL^2}{2\mu}B(\theta).$$

In the lifetime limit this is $L^2/(\mu\tau)$, independent of $G$. In the space-charge limit it is

$$V_{\rm sat}=\frac{L^2}{2}\sqrt{\frac{qG}{\varepsilon\mu}},$$

which grows as the square root of $G$.

What happens above $V_{\rm sat}$ follows from the slope of $B$:

$$\frac{dB}{d\theta}=-\frac{2\theta\cosh\theta}{\sinh^3\theta}<0 .$$

With the thickness held at $L$, let $T$ be the trip time across the film. The derivation then reads $V=kL^2B(kT)/(2\mu)$. A larger $V$ needs a larger $B$ and hence a shorter $T$. Every hole still arrives, and the current stays at $J=qGL$.

The slope also shows that $L_1$ is the thickest layer from which every hole arrives. At fixed $V$, a thicker layer needs a smaller $B$, hence a trip longer than $\tau$.

### The coefficient and the Mott–Gurney law

The number 4 in $J_{\rm sc}$ belongs to uniform generation, where the hole current grows from zero to $J$ across the layer. I get another number if I let the full hole current $J=qGL_1$ enter at $x=0$ and cross the layer unchanged. With zero field at the entrance, drift and Gauss's law then give $E^2=2Jx/(\varepsilon\mu)$, and

$$V=\frac23\sqrt{\frac{2J}{\varepsilon\mu}}\,L_1^{3/2},\qquad J=\frac98\,\varepsilon\mu\frac{V^2}{L_1^3}.$$

This is the Mott–Gurney law. Together with $J=qGL_1$ it yields

$$J_{\rm MG}=q\left(\frac{9\varepsilon\mu}{8q}\right)^{1/4}G^{3/4}V^{1/2}.$$

The powers of $G$, $V$ and $\mu$ are those of $J_{\rm sc}$. The prefactor is smaller by the factor $(9/8)^{1/4}/4^{1/4}$ = 0.728. The reason is the place of birth: a current that enters at the inner edge fills the back of the layer with more holes than uniform generation does, so the same voltage supports a thinner layer.

If I read a mobility from a given $J$, $G$, $V$ and $\varepsilon$, the choice matters more, because $\mu$ is proportional to $J^4$. The Mott–Gurney form returns a mobility larger by the factor 3.56 than the form for uniform generation.

### Three model films

To see the regimes side by side I assume a film with relative permittivity 12, thickness 2000 nm and hole mobility 0.01 cm²/(V s). The conditions are $G$ = 10²¹ cm⁻³ s⁻¹ and $V$ = 1 V. They give $k$ = 1.23 × 10⁶ s⁻¹. Films A, B and C differ in their assumed hole lifetime.

| Quantity | A | B | C |
|---|---|---|---|
| $\tau$ (ns) | 100 | 1000 | 10000 |
| $\theta=k\tau$ | 0.123 | 1.23 | 12.3 |
| $\sqrt{\mu\tau V}$ (nm) | 316 | 1000 | 3160 |
| $\sqrt{2\mu V/k}$ (nm) | 1280 | 1280 | 1280 |
| $L_1$ (nm) | 316 | 981 | 1280 |
| $J=qGL_1$ (A/m²) | 50.7 | 157 | 204 |
| $V_{\rm sat}$ (V) | 40.0 | 4.15 | 2.46 |

The current of film A is 1.000 times the value of the lifetime law, and that of film C is 1.000 times the value of the space-charge law. Film B lies below both laws. In all three films $L_1$ is smaller than $L$, so the square-root law applies at the chosen voltage.

For film B the two laws cross at $G_\times$ = 2.65 × 10²¹ cm⁻³ s⁻¹. This is above the chosen $G$, so the lifetime law is the lower of its two bounds.

I can also hold the voltage and change the light. The space-charge relation reaches $L_1=L$ at

$$G_L=\frac{4\varepsilon\mu V^2}{qL^4},$$

which is 1.66 × 10²⁰ cm⁻³ s⁻¹ for the assumed film. The chosen $G$ is larger, in agreement with the incomplete extraction of film C.

## What each route assumes

**Both routes** rest on these premises:

- Generation is uniform, the contacts are blocking, and the state is steady and one-dimensional.
- The mobility $\mu$ and the permittivity $\varepsilon$ are constants, and diffusion is left out.
- The dead zone takes no voltage and sends no holes into the active layer.
- Any trapped charge sits in a sheet at the inner edge. How the sheet is kept up is not part of the model.
- A hole has a sharp lifetime $\tau$.
- Electrons carry current but no space charge in the active layer.

The last premise can be stated as a limit. With electron mobility $\mu_e$, the electron charge per area in the layer is

$$\int_0^{L_1}\frac{qG(L_1-x)}{\mu_eE}\,dx\le\frac{qGL_1^2}{2\mu_eE_0},$$

because $E\ge E_0$. For any finite $\tau$ the edge field $E_0$ is positive, and the bound vanishes as $\mu_e\to\infty$. I therefore take $\mu_e\to\infty$ first and $\tau\to\infty$ afterwards.

The sharp lifetime fixes the prefactor of $J_\tau$. Suppose instead that a hole survives to age $t$ with probability $e^{-t/\tau}$, while the uniform field and the layer $L_1=\mu\tau V/L_1$ stay as they are. A hole born at $x$ then arrives with probability $e^{-(L_1-x)/L_1}$, and integration over the layer gives

$$J=qG\int_0^{L_1}e^{-(L_1-x)/L_1}\,dx=\left(1-\frac1e\right)qGL_1 .$$

The prefactor drops to 0.632 of its former value, and the powers of $G$ and $V$ remain.

**The first route** uses local balances. It needs a hole density that is a function of position, the continuity equation for the stationary hole current, and Gauss's law in differential form. The voltage is the integral of the field over the layer.

**The second route** uses the history of one carrier. It needs the order of the holes to be preserved, which holds because the speed is a function of position alone. It uses Gauss's law in integral form for the charge behind the marked hole, and a count of births in place of the continuity equation. The voltage is the work per charge done along the trip.

The routes share the physical model, so their agreement checks the mathematics and not the premises.